# The Period of the Surface-State Interaction between Adatoms: a program that tests the result

```python
"""
Result under test: two adatoms at distance r on a two-dimensional electron gas
interact at large r and zero temperature as
  E(r) = -(4 EF/pi^2) |f|^2 sin(2 kF r + 2 theta) / (kF r)^2,
so the oscillation has period pi/kF.
kF, EF: Fermi wave number and Fermi energy above the band bottom;
f = |f| exp(i theta): s-wave scattering amplitude at the Fermi level,
f = exp(i delta) sin(delta) for an elastic scatterer of phase shift delta.
The continuum functions use EF = 1 and kF = 1 (band mass 1/2), x = kF r.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import minimize_scalar
from scipy.special import hankel1, j0


# ---- energy from levels against the two-site determinant formula ----
def grand_energy(levels, fermi, kt):
    shifted = levels - fermi
    if kt == 0:
        return np.minimum(shifted, 0).sum()
    return -kt * np.logaddexp(0, -shifted / kt).sum()


def check_cluster():
    side, strength = 8, 1.5
    rng = np.random.default_rng(4)
    h0 = np.diag(rng.uniform(-0.5, 0.5, side * side))
    for i in range(side):
        for j in range(side):
            a = i * side + j
            for b in (((i + 1) % side) * side + j, i * side + (j + 1) % side):
                h0[a, b] = h0[b, a] = -1.0
    first, second = 0, 2 * side + 1
    levels, states = np.linalg.eigh(h0)
    fermi = 0.5 * (levels[19] + levels[20])

    def levels_with(sites):
        h = h0.copy()
        for site in sites:
            h[site, site] += strength
        return np.linalg.eigvalsh(h)

    def log_term(eta):
        weights = 1 / (fermi + 1j * eta - levels)
        g11 = np.sum(states[first]**2 * weights)
        g22 = np.sum(states[second]**2 * weights)
        g12 = np.sum(states[first] * states[second] * weights)
        t1 = strength / (1 - strength * g11)
        t2 = strength / (1 - strength * g22)
        return np.log(abs(1 - t1 * t2 * g12**2))

    errors = []
    for kt in (0.0, 0.1):
        direct = (grand_energy(levels_with([first, second]), fermi, kt)
                  - grand_energy(levels_with([first]), fermi, kt)
                  - grand_energy(levels_with([second]), fermi, kt)
                  + grand_energy(levels, fermi, kt))
        if kt == 0:
            integral = sum(quad(log_term, lo, hi, limit=300)[0]
                           for lo, hi in ((0, 0.1), (0.1, 1), (1, 10), (10, 200)))
            formula = -integral / np.pi
        else:
            formula = -2 * kt * sum(log_term((2 * n + 1) * np.pi * kt)
                                    for n in range(1000))
        assert abs(direct) > 1e-5
        errors.append(abs(direct - formula))
    assert max(errors) < 1e-6
    return max(errors)


cluster_error = check_cluster()


# ---- continuum Green function and point scatterer ----
def point_amplitude(delta_fermi):
    cot_fermi = np.cos(delta_fermi) / np.sin(delta_fermi)
    return lambda k: 1 / (cot_fermi + 2 / np.pi * np.log(k) - 1j)


z_test, r_test, damping = 1 + 0.3j, 2.0, 0.02
q = np.linspace(0, 45, 20001)
# The Gaussian factor changes G only by about exp(-r^2/(4 damping)).
integrand = (q * j0(q * r_test) * np.exp(-damping * (q**2 - z_test))
             / (z_test - q**2) / (2 * np.pi))
green_sum = simpson(integrand, x=q)
green_formula = -0.25j * hankel1(0, np.sqrt(z_test) * r_test)
assert abs(green_sum - green_formula) < 1e-6

z_a, z_b = 1 + 0.4j, 2 + 0.9j


def onsite_difference(wave):
    return wave / (2 * np.pi) * (1 / (z_a - wave**2) - 1 / (z_b - wave**2))


onsite = (quad(lambda s: onsite_difference(s).real, 0, np.inf, limit=300)[0]
          + 1j * quad(lambda s: onsite_difference(s).imag, 0, np.inf, limit=300)[0])
amp_test = point_amplitude(1.0)
inverse_t = [-1 / (4 * amp_test(np.sqrt(z))) for z in (z_a, z_b)]
assert abs(inverse_t[0] - inverse_t[1] + onsite) < 1e-6


# ---- full interaction against its large-distance form ----
def full_energy(x, amplitude, kt=0.0, width=0.0):
    def log_term(eta):
        k = np.sqrt(1 + 1j * (eta + width / 2))
        return np.log(abs(1 + (amplitude(k) * hankel1(0, k * x))**2))
    if kt > 0:
        count = int(60 / (2 * np.pi * kt * x)) + 20
        return -4 * kt * sum(log_term((2 * n + 1) * np.pi * kt)
                             for n in range(count))
    total = sum(quad(lambda u: log_term(u / x), lo, hi, limit=200,
                     epsabs=1e-11, epsrel=1e-9)[0]
                for lo, hi in ((0, 3), (3, 15), (15, 200)))
    return -2 / np.pi * total / x


def far_energy(x, f):
    return -4 / np.pi**2 * abs(f)**2 * np.sin(2 * x + 2 * np.angle(f)) / x**2


def thermal_factor(x, kt):
    arg = np.pi * kt * x
    return arg / np.sinh(arg)


def width_factor(x, width):
    return np.exp(-width * x / 2)


def absorbing(k):
    return 0.5j


scale = np.pi**2 / 4
amplitudes = [point_amplitude(np.radians(d)) for d in (30, 60, 90, 120)]
amplitudes.append(absorbing)
worst_far = 0.0
for amp in amplitudes:
    for x in (20.0, 20.8, 60.0, 60.8, 200.0, 200.8):
        gap = scale * x**2 * abs(full_energy(x, amp) - far_energy(x, amp(1.0)))
        worst_far = max(worst_far, gap * x)
# The neglected terms are of relative order 1/x.
assert worst_far < 2.5

resonant = point_amplitude(np.pi / 2)
for x in (60.0, 60.8):
    base = far_energy(x, resonant(1.0))
    hot = full_energy(x, resonant, kt=0.01)
    broad = full_energy(x, resonant, width=0.02)
    assert scale * x**2 * abs(hot - base * thermal_factor(x, 0.01)) < 2.5 / x
    assert scale * x**2 * abs(broad - base * width_factor(x, 0.02)) < 2.5 / x


# ---- period from an explicit lattice sum, hopping 1 and spacing 1 ----
def lattice_period(kf, strength=3.0, kt=0.005, side=600):
    fermi = 2 - 2 * np.cos(kf)
    line = 2 - 2 * np.cos(2 * np.pi * np.arange(side) / side)
    band = line[:, None] + line[None, :]
    r = np.arange(15, 46)
    energy = np.zeros(len(r))
    for n in range(60):
        z = fermi + 1j * (2 * n + 1) * np.pi * kt
        green = np.fft.ifft(np.mean(1 / (z - band), axis=1))
        t = strength / (1 - strength * green[0])
        energy -= 4 * kt * np.log(abs(1 - (t * green[r])**2))
    arg = 2 * np.pi * kt * r / (2 * np.sin(kf))
    signal = energy * r**2 * np.sinh(arg) / arg
    # A sinusoid obeys s(r+1) + s(r-1) = 2 cos(2 pi/period) s(r).
    middle = signal[1:-1]
    cosine = np.sum(middle * (signal[2:] + signal[:-2])) / (2 * np.sum(middle**2))
    return 2 * np.pi / np.arccos(cosine)


lattice_rows = [(kf, lattice_period(kf), np.pi / kf) for kf in (0.45, 0.6, 0.8)]
for kf, found, expected in lattice_rows:
    assert abs(found / expected - 1) < 0.02

# ---- worked example: rough Cu(111) regime ----
kf_nm = 2.17
mass_ratio = 0.4
phase_deg = 90.0
period = np.pi / kf_nm
fermi_ev = (const.hbar * kf_nm * 1e9)**2 / (2 * mass_ratio * const.m_e) / const.e
example = point_amplitude(np.radians(phase_deg))
minima = []
for n in range(6):
    guess = 3 * np.pi / 4 + n * np.pi
    low, high = guess - 1.1, guess + 1.1
    found = minimize_scalar(lambda x: full_energy(x, example),
                            bounds=(low, high), method="bounded",
                            options={"xatol": 1e-6})
    assert low + 0.1 < found.x < high - 0.1 and found.fun < 0
    minima.append((found.x / kf_nm, found.fun * fermi_ev))
spacings = np.diff([m[0] for m in minima])
assert abs(spacings[-1] / period - 1) < 0.02
assert round(period, 2) == 1.45

r2, depth2 = minima[1]
x2 = kf_nm * r2
far2 = far_energy(x2, example(1.0)) * fermi_ev
absorbed2 = far_energy(x2, absorbing(1.0)) * fermi_ev
kb_ev = const.k / const.e
width_ev = 0.02
dipole_e_nm = 0.02
coulomb_ev_nm = const.e / (4 * np.pi * const.epsilon_0) * 1e9
dipole_energy = 2 * coulomb_ev_nm * dipole_e_nm**2 / r2**3
site_nm = 0.255
shift_ev = 0.01
shifted_period = period / np.sqrt(1 + shift_ev / fermi_ev)

print(f"Fermi wave number: {kf_nm:.2f} per nm")
print(f"band mass (rough): {mass_ratio:.2f} electron masses")
print(f"phase shift at Fermi level (chosen): {phase_deg:.0f} degrees")
print(f"Fermi energy above band bottom: {fermi_ev:.3f} eV")
print(f"Fermi wavelength: {2 * period:.3f} nm")
print(f"oscillation period pi/kF: {period:.4f} nm")
print(f"oscillation period, converted: {10 * period:.2f} angstrom")
print(f"prefactor 4 EF/pi^2: {4 * fermi_ev / np.pi**2:.4f} eV")
for n, (position, depth) in enumerate(minima, 1):
    print(f"minimum {n}, full integral: r = {position:.3f} nm, E = {depth:.6f} eV")
for n, spacing in enumerate(spacings, 1):
    print(f"spacing of minima {n} and {n + 1}: {spacing:.4f} nm")
print(f"kF r at minimum 2: {x2:.3f}")
print(f"large-distance law at minimum 2, elastic: {far2:.6f} eV")
print(f"same with complete absorption: {absorbed2:.6f} eV")
print(f"large-distance strength ratio, absorbing to elastic: {absorbed2 / far2:.3f}")
for temperature in (15, 300):
    factor = thermal_factor(x2, kb_ev * temperature / fermi_ev)
    print(f"thermal energy at {temperature} K: {kb_ev * temperature:.5f} eV")
    print(f"large-distance estimate of thermal factor at minimum 2, {temperature} K: {factor:.4f}")
print(f"level width (rough): {width_ev:.3f} eV")
print(f"large-distance estimate of width factor at minimum 2: {width_factor(x2, width_ev / fermi_ev):.3f}")
print(f"adatom dipole (rough): {dipole_e_nm:.3f} e nm")
print(f"dipole repulsion at minimum 2: {dipole_energy:.6f} eV")
print(f"surface atom spacing (rough): {site_nm:.3f} nm")
print(f"half that spacing over the period: {site_nm / 2 / period:.3f}")
print(f"band lowered by: {shift_ev:.3f} eV")
print(f"period after that shift: {shifted_period:.4f} nm")
print(f"cluster test, largest error: {cluster_error:.1e} hopping units")
print(f"far-law test, largest scaled error times kF r: {worst_far:.3f}")
for kf, found, expected in lattice_rows:
    print(f"lattice kF = {kf:.2f}: period {found:.3f}, pi/kF {expected:.3f} sites")
print("finished without a failed check")
```

It prints:

```
Fermi wave number: 2.17 per nm
band mass (rough): 0.40 electron masses
phase shift at Fermi level (chosen): 90 degrees
Fermi energy above band bottom: 0.449 eV
Fermi wavelength: 2.895 nm
oscillation period pi/kF: 1.4477 nm
oscillation period, converted: 14.48 angstrom
prefactor 4 EF/pi^2: 0.1818 eV
minimum 1, full integral: r = 1.021 nm, E = -0.041315 eV
minimum 2, full integral: r = 2.500 nm, E = -0.006658 eV
minimum 3, full integral: r = 3.960 nm, E = -0.002590 eV
minimum 4, full integral: r = 5.414 nm, E = -0.001368 eV
minimum 5, full integral: r = 6.865 nm, E = -0.000845 eV
minimum 6, full integral: r = 8.315 nm, E = -0.000573 eV
spacing of minima 1 and 2: 1.4785 nm
spacing of minima 2 and 3: 1.4604 nm
spacing of minima 3 and 4: 1.4536 nm
spacing of minima 4 and 5: 1.4511 nm
spacing of minima 5 and 6: 1.4499 nm
kF r at minimum 2: 5.424
large-distance law at minimum 2, elastic: -0.006112 eV
same with complete absorption: -0.001528 eV
large-distance strength ratio, absorbing to elastic: 0.250
thermal energy at 15 K: 0.00129 eV
large-distance estimate of thermal factor at minimum 2, 15 K: 0.9996
thermal energy at 300 K: 0.02585 eV
large-distance estimate of thermal factor at minimum 2, 300 K: 0.8556
level width (rough): 0.020 eV
large-distance estimate of width factor at minimum 2: 0.886
adatom dipole (rough): 0.020 e nm
dipole repulsion at minimum 2: 0.000074 eV
surface atom spacing (rough): 0.255 nm
half that spacing over the period: 0.088
band lowered by: 0.010 eV
period after that shift: 1.4319 nm
cluster test, largest error: 8.2e-14 hopping units
far-law test, largest scaled error times kF r: 0.713
lattice kF = 0.45: period 6.978, pi/kF 6.981 sites
lattice kF = 0.60: period 5.235, pi/kF 5.236 sites
lattice kF = 0.80: period 3.926, pi/kF 3.927 sites
finished without a failed check
```
